# Asymmetric window closure under fixed-field tunnelling

## Claim

I consider a floating-gate cell that is programmed by electron tunnelling from the silicon and erased by electron tunnelling from the floating gate. Each operation ends at a fixed field at its cathode. Cycling leaves $N$ trapped electrons per unit area in the tunnel oxide, beyond the tunnelling distance from either cathode. With $t$ the oxide thickness, $\varepsilon$ its absolute permittivity and $C_{pp}$ the control-gate to floating-gate capacitance per unit area, I show that

$$
\Delta V_{T,P}=0,\qquad \Delta V_{T,E}=qN\left(\frac{t}{\varepsilon}+\frac{1}{C_{pp}}\right),
$$

whatever the centroid of the trapped charge. Here $\Delta$ means damaged minus fresh, $P$ programmed and $E$ erased. The window closes from below, and its midpoint rises by half of $\Delta V_{T,E}$.

## Premises and signs

1. The cell is one-dimensional. The tunnel window covers the whole sensed channel, so tunnelling and reading use the same oxide area.
2. The coordinate $y$ runs from the silicon ($y=0$) to the floating gate ($y=t$). I use $F=d\phi/dy$, with $\phi$ the electrostatic potential and $q>0$ the elementary charge. Positive $F$ pushes electrons towards the floating gate.
3. The trapped density $n(y)$ is uniform in the plane, with
$$N=\int_0^t n\,dy,\qquad \bar y=\frac1N\int_0^t y\,n\,dy .$$
It is the same at the end of a pulse and during the following read. A thin sheet is the case $n=N\delta(y-\bar y)$.
4. The interpoly dielectric is linear and free of charge. The floating-gate charge per unit area, $Q$, is conserved between pulse and read.
5. Voltages are referred to the silicon bulk, with constant contact potentials absorbed into their zeros. The gate voltages $V_P>0$ and $V_E<0$ at the ends of the pulses are the same for fresh and damaged cells.
6. The silicon surface potentials $\psi_P$, $\psi_E$ and $\psi_{th}$ at the end of programming, at the end of erase and at threshold do not depend on $N$. Threshold is defined by a fixed silicon-side oxide field $F_{th}$.

## Why the cathode field sets the end point

Let an electron leave a cathode at an energy $\Phi$ below the oxide band edge at that interface, and let $z$ be its distance from the cathode. If no charge lies within the tunnelling distance, the barrier is $\Phi-qF_cz$, where $F_c>0$ is the magnitude of the cathode field. It vanishes at

$$
z_t=\frac{\Phi}{qF_c}.
$$

With effective mass $m^*$, the WKB exponent is

$$
\frac{2}{\hbar}\int_0^{z_t}\sqrt{2m^*(\Phi-qF_cz)}\,dz
=\frac{2\sqrt{2m^*}\,\Phi^{3/2}}{\hbar qF_c}\int_0^1\sqrt{1-u}\,du
=\frac{4\sqrt{2m^*}\,\Phi^{3/2}}{3\hbar qF_c},
$$

where I substituted $z=z_tu$ and used $\int_0^1\sqrt{1-u}\,du=2/3$. The exponent contains neither $N$ nor $\bar y$.

I take emission at one energy per cathode, a supply of electrons that depends on the cathode field alone, and collection of every electron that reaches the oxide conduction band. The current density is then a function of $F_c$. I take this function to be strictly increasing. Stopping each operation at a fixed current density is therefore the same as stopping it at a fixed cathode field. I call the two end fields $F_P$ (at the silicon) and $F_E$ (at the floating gate), both positive magnitudes.

The charge must lie outside both tunnelling distances:

$$
\frac{\Phi_S}{qF_P}<y<t-\frac{\Phi_G}{qF_E}\quad\text{wherever } n(y)\neq0,
$$

with $\Phi_S$ and $\Phi_G$ the barriers at the silicon and at the floating gate.

## Electrostatics of the damaged oxide

The electric field along $+y$ is $-F$ and the charge density is $-qn$. Gauss's law gives

$$
\varepsilon\frac{dF}{dy}=qn(y).
$$

Let $F_S$ and $F_G$ be the values of $F$ at the silicon and at the floating gate. Integration across the oxide yields

$$
F_G=F_S+\frac{qN}{\varepsilon}. \tag{1}
$$

During programming $F$ therefore grows from cathode to anode. During erase $F$ is negative at the floating gate, and its magnitude grows from there to the silicon. In both cases the band edge keeps falling beyond the trapped charge, so the charge creates no second barrier.

The floating-gate potential $V_F$ follows from a second integration, with $\psi_s$ the silicon surface potential:

$$
V_F=\psi_s+\int_0^t\left[F_S+\frac q\varepsilon\int_0^y n(y')\,dy'\right]dy .
$$

In the double integral, a charge at $y'$ contributes for all $y$ from $y'$ to $t$. Exchanging the order gives $\int_0^t(t-y')n(y')\,dy'=N(t-\bar y)$, hence

$$
V_F=\psi_s+F_St+\frac{qN(t-\bar y)}{\varepsilon}. \tag{2}
$$

Let $V_G$ be the control-gate voltage. Gauss's law around the floating gate sums the flux leaving through its lower face, $\varepsilon F_G$, and through its upper face, $-C_{pp}(V_G-V_F)$:

$$
Q=\varepsilon F_G-C_{pp}(V_G-V_F). \tag{3}
$$

I solve (3) for $V_G$ and insert (1) and (2):

$$
V_G=\psi_s+F_St+\frac{qN(t-\bar y)}{\varepsilon}
+\frac{\varepsilon F_S+qN-Q}{C_{pp}}. \tag{4}
$$

## Threshold at a given stored charge

At threshold $\psi_s=\psi_{th}$ and $F_S=F_{th}$, so (4) becomes

$$
V_T=\psi_{th}+F_{th}t+\frac{qN(t-\bar y)}{\varepsilon}
+\frac{\varepsilon F_{th}+qN-Q}{C_{pp}}. \tag{5}
$$

At fixed $Q$, the trapped electrons raise the threshold by $qN[(t-\bar y)/\varepsilon+1/C_{pp}]$. This depends on the centroid. The stored charge also changes, however, because the end conditions act on the field and not on $Q$.

## Programmed state

At the end of programming $F_S=F_P$, $\psi_s=\psi_P$ and $V_G=V_P$. Equation (4) gives the stored charge

$$
Q_P=C_{pp}\left[\psi_P+F_Pt+\frac{qN(t-\bar y)}{\varepsilon}-V_P\right]+\varepsilon F_P+qN. \tag{6}
$$

Its change is

$$
\Delta Q_P=qN\left[1+\frac{C_{pp}(t-\bar y)}{\varepsilon}\right]>0,
$$

so the floating gate holds fewer electrons than in the fresh cell. Inserting (6) into (5), I find that the terms in $N$ cancel:

$$
V_{T,P}=V_P+\psi_{th}-\psi_P-(F_P-F_{th})\left(t+\frac{\varepsilon}{C_{pp}}\right). \tag{7}
$$

The cancellation has a direct reason. Programming and reading both prescribe the field on the silicon side. The trapped charge then adds the same voltage to the gate in both situations.

## Erased state

At the end of erase the prescribed field is on the other side of the trapped charge: $F_G=-F_E$. Equation (1) gives

$$
F_S=-F_E-\frac{qN}{\varepsilon}.
$$

From (2),

$$
V_F=\psi_E-F_Et-\frac{qNt}{\varepsilon}+\frac{qN(t-\bar y)}{\varepsilon}
=\psi_E-F_Et-\frac{qN\bar y}{\varepsilon}.
$$

Equation (3) with $V_G=V_E$ then gives

$$
Q_E=C_{pp}\left[\psi_E-F_Et-\frac{qN\bar y}{\varepsilon}-V_E\right]-\varepsilon F_E. \tag{8}
$$

The change $\Delta Q_E=-qNC_{pp}\bar y/\varepsilon$ is negative, so more electrons remain on the floating gate. I insert (8) into (5). The centroid terms combine as

$$
\frac{qN(t-\bar y)}{\varepsilon}+\frac{qN\bar y}{\varepsilon}=\frac{qNt}{\varepsilon},
$$

and the erased threshold is

$$
V_{T,E}=V_E+\psi_{th}-\psi_E+(F_E+F_{th})\left(t+\frac{\varepsilon}{C_{pp}}\right)
+qN\left(\frac t\varepsilon+\frac1{C_{pp}}\right). \tag{9}
$$

The centroid sets how the shift divides between trapped charge seen at read and extra electrons left on the floating gate. The sum does not contain it.

## Window and midpoint

With $W=V_{T,P}-V_{T,E}$ and $M=(V_{T,P}+V_{T,E})/2$, equations (7) and (9) give

$$
\Delta W=-qN\left(\frac t\varepsilon+\frac1{C_{pp}}\right),\qquad
\Delta M=\frac{qN}{2}\left(\frac t\varepsilon+\frac1{C_{pp}}\right).
$$

## What the shared oxide area contributes

Premise 1 carries weight, and I check it by moving the sensed channel away from the tunnel window. Let the window have area $A$. The floating gate has total capacitance $K_p$ to the control gate and $K_s$ to a separate, undamaged sense region. Threshold now means a fixed $V_F$. All silicon potentials and pulse voltages remain unchanged by $N$. The changes in the total floating-gate charge $Q_{tot}$ obey

$$
\Delta Q_{tot}=A\varepsilon\,\Delta F_G+(K_p+K_s)\Delta V_F-K_p\Delta V_G .
$$

**End of pulse.** Here $\Delta V_G=0$. Programming fixes $F_S$, so $\Delta F_G=qN/\varepsilon$ and $\Delta V_F=qN(t-\bar y)/\varepsilon$. Erase fixes $F_G$, so $\Delta F_G=0$ and $\Delta V_F=-qN\bar y/\varepsilon$.

**Read.** Here $\Delta V_F=0$. Equation (2) gives $\Delta F_S=-qN(t-\bar y)/(\varepsilon t)$, and (1) gives $\Delta F_G=qN\bar y/(\varepsilon t)$.

Equating $\Delta Q_{tot}$ at pulse end and read, with $K_T=A\varepsilon/t+K_p+K_s$, I obtain

$$
\Delta V_{T,P}=-\frac{K_T}{K_p}\frac{qN(t-\bar y)}{\varepsilon},\qquad
\Delta V_{T,E}=\frac{K_T}{K_p}\frac{qN\bar y}{\varepsilon}.
$$

The total closure is still independent of the centroid, but its division between the two states is not. For $\bar y=t/2$ the midpoint stays where it was. The unchanged programmed threshold thus rests on reading through the damaged oxide itself.

## Numerical illustration

I take a model EEPROM cell with a tunnel window of 9 nm oxide that covers the sensed channel. The assumed parameters are:

- relative permittivity 4 for the tunnel oxide and 12 for the interpoly dielectric, whose absolute permittivity is $\varepsilon_{pp}$ and whose thickness $t_{pp}$ is 12 nm, so that $C_{pp}=\varepsilon_{pp}/t_{pp}$;
- an interpoly dielectric that at equal cathode field passes no more current than the tunnel oxide;
- barriers $\Phi_S=\Phi_G=$ 3 eV and end fields $F_P=F_E=$ 0.8 V/nm;
- pulse voltages $V_P=-V_E=$ 14 V;
- threshold field $F_{th}=$ 0.02 V/nm, with $\psi_{th}=\psi_P=$ 0.8 V and $\psi_E=0$;
- a trapped sheet of $N=$ 10¹² cm⁻², placed either 4 nm or 5 nm from the silicon.

The tunnelling distance at the end of either pulse is 3.75 nm. Both sheet positions lie farther than this from both interfaces, so the depth condition holds.

In the fresh cell the interpoly field $|V_G-V_F|/t_{pp}$ is 0.500 V/nm at the end of programming and 0.567 V/nm at the end of erase. With the trapped sheet both values are smaller. All lie below the end field of the tunnel oxide. As the floating gate charges at fixed gate voltage, the cathode field in the tunnel oxide falls and the interpoly field rises. The tunnel current therefore exceeds the interpoly current up to the end of the pulse, and the end fields are reached.

The stored charges follow from (6) and (8), and the thresholds from inserting them into (5):

| Quantity | Fresh | Sheet at 4 nm | Sheet at 5 nm |
|---|---|---|---|
| $Q_P/q$ (cm⁻²) | −1.55 × 10¹³ | −1.32 × 10¹³ | −1.35 × 10¹³ |
| $Q_E/q$ (cm⁻²) | 1.99 × 10¹³ | 1.89 × 10¹³ | 1.86 × 10¹³ |
| $V_{T,P}$ (V) | 3.860 | 3.860 | 3.860 |
| $V_{T,E}$ (V) | -2.540 | -1.952 | -1.952 |

The stored charges differ between the two sheet positions, while the thresholds agree. The closed formula gives an erased-threshold rise of 0.588 V. The window shrinks from 6.400 V to 5.812 V, and its midpoint rises by 0.294 V, from 0.660 V to 0.954 V.